# Why Cahill's minimum thermal conductivity is not a lower bound: a numerical check

```python
# RESULT UNDER TEST
# The Cahill-Watson-Pohl "minimum" thermal conductivity is not a lower bound.
# Counterexample: perfect harmonic layers joined by random springs. For a thick
# stack between matched contacts, each scalar polarization gives classically
#     kappa = (pi/6) k_B w v_z^2 / (a c v_p s)
# a, c : in-plane cell side and layer spacing;  v_z, v_p : cross-plane and
# in-plane sound speeds;  s : relative variance of the interlayer compliance;
# w : lattice average of 1/sqrt(4 sin^2(qx a/2) + 4 sin^2(qy a/2)).
# Chain frequencies y are in units of v_z/c; compliances have mean one.
import numpy as np
from scipy.constants import k as kB, hbar, e as charge, atomic_mass
from scipy.integrate import quad
from scipy.special import ive

rng = np.random.default_rng(12345)
a, c = 0.31e-9, 0.65e-9
v_cross = np.array([1100.0, 1100.0, 1600.0])
v_plane = 3000.0
temperature = 300.0
atoms_per_cell = 3
layers_film, layers_thick = 100, 1600
rough_measured = 0.05          # W/mK, rough size only, used for one comparison
n_cell = 1 / (a * a * c)
n_atom = atoms_per_cell * n_cell


def gauss(lo, hi, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


def heat_factor(omega, temp):
    """Heat capacity of a mode divided by k_B; temp=None is classical."""
    if temp is None:
        return np.ones_like(omega)
    half = hbar * omega / (2 * kB * temp)
    return (half / np.sinh(half)) ** 2


# ---------- Cahill formula and its kinetic definition ----------
def cahill(density, speeds, temp):
    total = 0.0
    for v in speeds:
        theta = hbar * v * (6 * np.pi**2 * density) ** (1 / 3) / kB
        integral = quad(lambda x: x**3 / (4 * np.sinh(x / 2) ** 2) if x > 0 else 0.0,
                        0, theta / temp)[0]
        total += v * (temp / theta) ** 2 * integral
    return (np.pi / 6) ** (1 / 3) * kB * density ** (2 / 3) * total


def cahill_classical(density, speeds):
    return 0.5 * (np.pi / 6) ** (1 / 3) * kB * density ** (2 / 3) * np.sum(speeds)


def kinetic_sum(density, speeds, temp):
    """Wave-vector integral of C v_z^2 tau, with tau = pi/omega."""
    k, wk = gauss(0, (6 * np.pi**2 * density) ** (1 / 3), 60)
    mu, wm = gauss(-1, 1, 20)
    total = 0.0
    for v in speeds:
        omega = v * k
        radial = wk * k**2 * heat_factor(omega, temp) * np.pi / omega
        total += kB * np.sum(radial) * np.sum(wm * (v * mu) ** 2) / (4 * np.pi**2)
    return total


for test_temp in (30.0, 300.0):
    assert abs(kinetic_sum(n_atom, v_cross, test_temp)
               / cahill(n_atom, v_cross, test_temp) - 1) < 1e-6
assert abs(cahill(n_atom, v_cross, 2e4) / cahill_classical(n_atom, v_cross) - 1) < 1e-4


# ---------- same lifetime rule, layered dispersion ----------
def clustered_angles(count):
    """Average over angles 0..pi with nodes gathered near zero."""
    u, w = gauss(0, 1, count)
    return np.pi * u**3, 3 * u**2 * w


def layered_rule(v, count=60):
    th, w = clustered_angles(count)
    s2 = np.sin(th / 2) ** 2
    plane = (v_plane / a) ** 2 * (s2[:, None, None] + s2[None, :, None])
    omega = 2 * np.sqrt(plane + (v / c) ** 2 * s2[None, None, :])
    v_group = (v**2 / c) * np.sin(th)[None, None, :] / omega
    weight = w[:, None, None] * w[None, :, None] * w[None, None, :]
    return kB * n_cell * np.sum(weight * v_group**2 * np.pi / omega)


def layered_rule_limit(v):
    return 2 * kB * v**3 / (3 * np.pi * v_plane**2 * c**2)


v_soft = 0.02 * v_plane * c / a
# remaining difference is the finite ratio of interlayer to in-plane frequency
assert abs(layered_rule(v_soft) / layered_rule_limit(v_soft) - 1) < 0.02
rule_value = sum(layered_rule(v) for v in v_cross)
rule_shift = abs(sum(layered_rule(v, 80) for v in v_cross) / rule_value - 1)
assert rule_shift < 1e-3


# ---------- transmission of a random chain ----------
def transmission(compliance, y, lead=1.0):
    """compliance: (bonds, samples); lead: compliance of the contact bonds."""
    phase = 2 * np.arcsin(y * np.sqrt(lead) / 2)
    z = (np.exp(1j * phase) - 1) / lead
    u = np.ones((compliance.shape[1], len(y)), complex)
    force = u * z
    y2 = y**2
    for b in compliance[::-1]:
        force += y2 * u
        u -= b[:, None] * force
    incoming = (force - np.conj(z) * u) / (z - np.conj(z))
    return 1 / np.abs(incoming) ** 2


def slab_transmission(bonds, k_plane, omega2):
    """Full Green function of a slab with a periodic 3 x 3 plane."""
    ring = 2 * np.eye(3) - np.roll(np.eye(3), 1, 0) - np.roll(np.eye(3), -1, 0)
    plane = k_plane * (np.kron(ring, np.eye(3)) + np.kron(np.eye(3), ring))
    one = np.eye(9)
    z = omega2 + 1e-9j
    surface = (plane + 2 * one).astype(complex)
    bulk = surface.copy()
    left, right = -one.astype(complex), -one.astype(complex)
    for _ in range(45):
        g = np.linalg.inv(z * one - bulk)
        lgr, rgl = left @ g @ right, right @ g @ left
        surface = surface + lgr
        bulk = bulk + lgr + rgl
        left, right = left @ g @ left, right @ g @ right
    sigma = np.linalg.inv(z * one - surface)
    gamma = 1j * (sigma - sigma.conj().T)
    springs = np.concatenate(([1.0], 1 / bonds, [1.0]))
    count = len(bonds) + 1
    chain = (np.diag(springs[:-1] + springs[1:])
             - np.diag(springs[1:-1], 1) - np.diag(springs[1:-1], -1))
    matrix = (omega2 * np.eye(9 * count) - np.kron(chain, one)
              - np.kron(np.eye(count), plane)).astype(complex)
    matrix[:9, :9] -= sigma
    matrix[-9:, -9:] -= sigma
    block = np.linalg.inv(matrix)[:9, -9:]
    return np.trace(gamma @ block @ gamma @ block.conj().T).real


test_bonds = np.array([0.5, 3.0, 0.5, 0.5, 3.0, 0.5])
slab_T = slab_transmission(test_bonds, 0.3, 2.5)
q3 = 2 * np.pi * np.arange(3) / 3
plane2 = 0.3 * (4 * np.sin(q3[:, None] / 2) ** 2 + 4 * np.sin(q3[None, :] / 2) ** 2)
channel_T = transmission(test_bonds[:, None], np.sqrt(2.5 - plane2.ravel())).sum()
assert abs(slab_T - channel_T) < 1e-5


# ---------- random stacks ----------
def variance(values, probs):
    values, probs = np.array(values), np.array(probs)
    assert abs(np.sum(values * probs) - 1) < 1e-12
    return np.sum(probs * (values - 1) ** 2)


def run_stack(case, layers, samples=1000, lead=1.0):
    values, probs = case
    s = variance(values, probs)
    # beyond scattering depth 60 the mean transmission is negligible
    y, w = gauss(0, min(2.0, np.sqrt(240 / (layers * s))), 80)
    bonds = rng.choice(values, size=(layers, samples), p=probs)
    T = transmission(bonds, y, lead)
    integrals = layers * s / 2 * (T @ (w * y))
    return (y, w, T.mean(axis=0), integrals.mean(),
            integrals.std() / np.sqrt(samples))


case_main = ([0.5, 3.0], [0.8, 0.2])
case_mild = ([1 - np.sqrt(0.5), 1 + np.sqrt(0.5)], [0.5, 0.5])
case_strong = ([0.2, 16.2], [0.95, 0.05])
s_main, s_mild, s_strong = (variance(*x) for x in (case_main, case_mild, case_strong))

y_probe = np.array([0.1])
probe_bonds = rng.choice(case_main[0], size=(layers_thick, 4000), p=case_main[1])
log_loss = -np.log(transmission(probe_bonds, y_probe)).mean()
log_loss_formula = layers_thick * y_probe[0] ** 2 * s_main / 4
assert abs(log_loss / log_loss_formula - 1) < 0.05   # sampling error near 1 %

thick = run_stack(case_main, layers_thick)
mild = run_stack(case_mild, layers_thick)
strong = run_stack(case_strong, layers_thick)
for result in (thick, mild, strong):
    # sampling error plus finite-thickness correction
    assert abs(result[3] / (np.pi**2 / 6) - 1) < 0.07

# ---------- sum over in-plane momenta ----------
def plane_mesh(count):
    th, w = clustered_angles(count)
    s2 = 4 * np.sin(th / 2) ** 2
    return (s2[:, None] + s2[None, :]).ravel(), (w[:, None] * w[None, :]).ravel()


E, wE = plane_mesh(60)
w_lattice = np.sum(wE / np.sqrt(E))
E_fine, wE_fine = plane_mesh(90)
w_shift = abs(np.sum(wE_fine / np.sqrt(E_fine)) / w_lattice - 1)
w_bessel = 2 / np.sqrt(np.pi) * (
    quad(lambda x: ive(0, 2 * x * x) ** 2, 0, 3)[0]
    + quad(lambda x: ive(0, 2 * x * x) ** 2, 3, np.inf)[0])
assert abs(w_lattice / w_bessel - 1) < 1e-3


def stack_kappa(layers, y, w, T, temp):
    total = 0.0
    for v in v_cross:
        omega = np.sqrt((v_plane / a) ** 2 * E[:, None] + (v / c * y[None, :]) ** 2)
        per_y = wE @ (heat_factor(omega, temp) / omega)
        total += (v / c) ** 2 * np.sum(w * y * T * per_y)
    return layers * c * kB * total / (2 * np.pi * a * a)


def thick_formula(s):
    return np.pi / 6 * kB * w_lattice * np.sum(v_cross**2) / (a * c * v_plane * s)


y_full, w_full = gauss(0, 2, 120)
ballistic = stack_kappa(1, y_full, w_full, np.ones(120), None) / c
band_width = sum(np.sum(wE * (np.sqrt((v_plane / a) ** 2 * E + (2 * v / c) ** 2)
                              - v_plane / a * np.sqrt(E))) for v in v_cross)
assert abs(ballistic / (kB * band_width / (2 * np.pi * a * a)) - 1) < 1e-3

kappa_thick = stack_kappa(layers_thick, *thick[:3], None)
kappa_strong = stack_kappa(layers_thick, *strong[:3], None)
assert abs(kappa_thick / thick_formula(s_main) - 1) < 0.08
assert abs(kappa_strong / thick_formula(s_strong) - 1) < 0.08

film = run_stack(case_main, layers_film, samples=4000)
kappa_film_classical = stack_kappa(layers_film, *film[:3], None)
kappa_film = stack_kappa(layers_film, *film[:3], temperature)
cahill_atom = cahill(n_atom, v_cross, temperature)
cahill_cell = cahill(n_cell, v_cross, temperature)
assert kappa_film < cahill_cell < cahill_atom
assert kappa_strong < rule_value

# ---------- sizes of neglected effects ----------
mismatch = run_stack(case_main, layers_film, samples=4000, lead=0.25)
kappa_mismatch = stack_kappa(layers_film, *mismatch[:3], temperature)
T_incoherent = 1 / (1 + layers_film * s_main * y_full**2 / 4)
kappa_incoherent = stack_kappa(layers_film, y_full, w_full, T_incoherent, temperature)
assert kappa_film < kappa_incoherent < cahill_cell

bending_eV, cell_mass_u = 10.0, 342.0      # rough inputs
# The bending branch uses a continuum law on a disc, the others a lattice average.
# With bending on the lattice too, the value is about 0.043 W/mK, a rise near 12 %.
bend = np.sqrt(bending_eV * charge * a * a / (cell_mass_u * atomic_mass))
q_edge = np.sqrt(4 * np.pi) / a
shear_speed = v_cross[0]
W_bend = quad(lambda x: q_edge / (2 * np.pi * np.sqrt(
    shear_speed**2 + (bend * q_edge * x) ** 2)), 0, 1)[0]
W_plain = w_lattice / (a * v_plane)
kappa_bend = np.pi / 6 * kB / (c * s_main) * (
    W_plain * np.sum(v_cross[:2] ** 2) + W_bend * v_cross[2] ** 2)

# ---------- output ----------
print(f"layer spacing c = {c*1e9:.2f} nm; cell side a = {a*1e9:.2f} nm")
print(f"cross-plane speeds = {v_cross/1e3} km/s")
print(f"in-plane speed = {v_plane/1e3:.1f} km/s; temperature = {temperature:.0f} K")
print(f"density of cells = {n_cell*1e-27:.2f} nm^-3; atoms = {n_atom*1e-27:.2f} nm^-3")
print(f"film: {layers_film} layers, thickness = {layers_film*c*1e9:.1f} nm")
print(f"Cahill, atoms, 300 K = {cahill_atom:.4f} W/mK")
print(f"Cahill, atoms, classical = {cahill_classical(n_atom, v_cross):.4f} W/mK")
print(f"Cahill, rigid cells, 300 K = {cahill_cell:.4f} W/mK")
print(f"rough measured size (input) = {rough_measured:.2f} W/mK")
print(f"Cahill (atoms) / rough measured size = {cahill_atom/rough_measured:.1f}")
print(f"layered dispersion, same lifetime, classical = {rule_value:.5f} W/mK")
print(f"  its weak-coupling formula = {sum(map(layered_rule_limit, v_cross)):.5f} W/mK")
print(f"  shift with finer mesh = {100*rule_shift:.4f} %")
print(f"slab Green function T = {slab_T:.6f}; channel sum = {channel_T:.6f}")
print(f"mean -ln T, 1600 layers, y=0.1: {log_loss:.3f}; formula {log_loss_formula:.3f}")
print(f"pi^2/6 = {np.pi**2/6:.4f}; integrals of mean T over depth, 1600 layers:")
for s_value, result in ((s_mild, mild), (s_main, thick), (s_strong, strong)):
    print(f"  s = {s_value:.2f}: {result[3]:.4f} +- {result[4]:.4f}")
print(f"lattice average w = {w_lattice:.5f}; Bessel integral = {w_bessel:.5f}")
print(f"  shift of w with finer mesh = {100*w_shift:.4f} %")
print(f"example compliances = {case_main[0]}, probabilities = {case_main[1]}")
print(f"relative compliance variance s = {s_main:.3f}")
print(f"thick-stack formula, s = {s_main:.2f}: {thick_formula(s_main):.4f} W/mK")
print(f"computed stack, 1600 layers, classical = {kappa_thick:.4f} W/mK")
print(f"computed film, 100 layers, classical = {kappa_film_classical:.4f} W/mK")
print(f"computed film, 100 layers, 300 K = {kappa_film:.4f} W/mK")
print(f"  relative sampling error of film = {100*film[4]/film[3]:.1f} %")
print(f"  shift from 100 to 1600 layers = {100*(kappa_thick/kappa_film_classical-1):.1f} %")
print(f"film / Cahill (rigid cells) = {kappa_film/cahill_cell:.3f}")
print(f"film / Cahill (atoms) = {kappa_film/cahill_atom:.3f}")
print(f"strong disorder compliances = {case_strong[0]}, probabilities = {case_strong[1]}")
print(f"strong disorder, 1600 layers, classical = {kappa_strong:.5f} W/mK")
print(f"strong disorder, formula = {thick_formula(s_strong):.5f} W/mK")
print("Rough estimates for some neglected effects:")
print(f"  film, contact interlayer springs four times stiffer, in-plane frequencies matched, 300 K = {kappa_mismatch:.4f} W/mK")
print(f"  film without interference, weak-scattering form up to the band edge, 300 K = {kappa_incoherent:.4f} W/mK")
print(f"  rough bending rigidity = {bending_eV:.0f} eV; cell mass = {cell_mass_u:.0f} u")
print(f"  thick stack, bending branch on a continuum disc, others on the lattice, classical = {kappa_bend:.4f} W/mK")
print(f"  internal modes, Cahill difference = {cahill_atom-cahill_cell:.4f} W/mK")
print("all assertions hold")
```

Running it gives:

```
layer spacing c = 0.65 nm; cell side a = 0.31 nm
cross-plane speeds = [1.1 1.1 1.6] km/s
in-plane speed = 3.0 km/s; temperature = 300 K
density of cells = 16.01 nm^-3; atoms = 48.03 nm^-3
film: 100 layers, thickness = 65.0 nm
Cahill, atoms, 300 K = 0.2767 W/mK
Cahill, atoms, classical = 0.2794 W/mK
Cahill, rigid cells, 300 K = 0.1337 W/mK
rough measured size (input) = 0.05 W/mK
Cahill (atoms) / rough measured size = 5.5
layered dispersion, same lifetime, classical = 0.00528 W/mK
  its weak-coupling formula = 0.00521 W/mK
  shift with finer mesh = 0.0000 %
slab Green function T = 0.206475; channel sum = 0.206475
mean -ln T, 1600 layers, y=0.1: 4.011; formula 4.000
pi^2/6 = 1.6449; integrals of mean T over depth, 1600 layers:
  s = 0.50: 1.6223 +- 0.0116
  s = 1.00: 1.6436 +- 0.0120
  s = 12.16: 1.6269 +- 0.0142
lattice average w = 0.64288; Bessel integral = 0.64288
  shift of w with finer mesh = 0.0000 %
example compliances = [0.5, 3.0], probabilities = [0.8, 0.2]
relative compliance variance s = 1.000
thick-stack formula, s = 1.00: 0.0383 W/mK
computed stack, 1600 layers, classical = 0.0381 W/mK
computed film, 100 layers, classical = 0.0349 W/mK
computed film, 100 layers, 300 K = 0.0344 W/mK
  relative sampling error of film = 0.4 %
  shift from 100 to 1600 layers = 9.2 %
film / Cahill (rigid cells) = 0.257
film / Cahill (atoms) = 0.124
strong disorder compliances = [0.2, 16.2], probabilities = [0.95, 0.05]
strong disorder, 1600 layers, classical = 0.00311 W/mK
strong disorder, formula = 0.00315 W/mK
Rough estimates for some neglected effects:
  film, contact interlayer springs four times stiffer, in-plane frequencies matched, 300 K = 0.0300 W/mK
  film without interference, weak-scattering form up to the band edge, 300 K = 0.1015 W/mK
  rough bending rigidity = 10 eV; cell mass = 342 u
  thick stack, bending branch on a continuum disc, others on the lattice, classical = 0.0394 W/mK
  internal modes, Cahill difference = 0.1430 W/mK
all assertions hold
```
